# Pair correlations and the best eight-atom equiatomic fcc quasirandom structure: a program that tests the result

```python
# Result under test: pair correlations of four ordered fcc structures, and the
# best equiatomic quasirandom structure with at most eight atoms per cell.
# sigma = +1 (A) or -1 (B); Pi_s = <sigma(r) sigma(r+R)> over sites r and shell s.
# Sites are r = u @ A (units of the cubic constant a), u an integer triple.
# A pattern of cell size n is stored on the n*n*n periodic box of u.
# Stacking: sigma depends only on m = G.r mod n, with G in units of 2 pi/a.
import math
from fractions import Fraction
from functools import lru_cache
from itertools import combinations, permutations, product
import numpy as np

A = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2
near = np.array(list(product(range(-4, 5), repeat=3)))
near_r2 = np.sum((near @ A) ** 2, axis=1)
order = np.argsort(near_r2, kind="stable")
near, near_r2 = near[order], near_r2[order]
SHELL_R2 = [0.5, 1.0, 1.5, 2.0, 2.5, 3.0]
shells = [near[np.isclose(near_r2, q)] for q in SHELL_R2]
Z = [len(s) for s in shells]


@lru_cache(None)
def box(n):
    return np.array(list(product(range(n), repeat=3)))


def index(u, n):
    return (u % n) @ np.array([n * n, n, 1])


@lru_cache(None)
def shell_shifts(n):
    return [[index(box(n) + R, n) for R in s] for s in shells]


@lru_cache(None)
def shell_waves(n):
    return [np.cos(2 * np.pi * (box(n) @ s.T) / n).mean(axis=1) for s in shells]


def correlations(pattern, n):
    """Exact shell averages from the definition."""
    p = pattern.astype(int)
    return tuple(Fraction(sum(int(p @ p[i]) for i in shifts), z * n**3)
                 for shifts, z in zip(shell_shifts(n), Z))


def spectral_correlations(pattern, n):
    """Shell averages from the structure-factor power."""
    power = np.abs(np.fft.fftn(pattern.reshape(n, n, n)) / n**3).ravel() ** 2
    return [float(power @ w) for w in shell_waves(n)]


def stacked_pattern(G, seq):
    n = len(seq)
    g = np.rint(A @ np.array(G)).astype(int)
    f = np.array([1 if c == "A" else -1 for c in seq], dtype=np.int8)
    return f[(box(n) @ g) % n]


def is_period(pattern, n, t):
    return np.array_equal(pattern[index(box(n) + t, n)], pattern)


def explicit_cell(pattern, n):
    """Short primitive cell vectors and one site per translation class."""
    periods = [t for t in near if tuple(t) > (0, 0, 0) and is_period(pattern, n, t)]
    cell = None
    for trio in combinations(periods[:40], 3):
        if round(abs(np.linalg.det(np.array(trio)))) == n:
            cell = np.array(trio)
            break
    assert cell is not None
    sites = []
    for u in near:
        if not any(is_period(pattern, n, u - v) for v in sites):
            sites.append(u)
        if len(sites) == n:
            break
    sites = np.array(sites)
    return cell, sites, pattern[index(sites, n)].astype(int)


def count_by_distance(cell, sites, spins):
    """Pair and nearest-neighbour triangle averages from Cartesian distances."""
    images = np.array(list(product(range(-6, 7), repeat=3))) @ (cell @ A)
    home = sites @ A
    pos = (images[:, None, :] + home[None, :, :]).reshape(-1, 3)
    spin = np.tile(spins, len(images))
    sums, triangles = np.zeros(len(Z)), []
    for r0, s0 in zip(home, spins):
        d2 = np.sum((pos - r0) ** 2, axis=1)
        for k, q in enumerate(SHELL_R2):
            hit = np.abs(d2 - q) < 1e-6
            assert hit.sum() == Z[k]
            sums[k] += s0 * spin[hit].sum()
        first = np.abs(d2 - 0.5) < 1e-6
        for (x, sx), (y, sy) in combinations(list(zip(pos[first], spin[first])), 2):
            if abs(np.sum((x - y) ** 2) - 0.5) < 1e-6:
                triangles.append(s0 * sx * sy)
    return sums / (len(sites) * np.array(Z)), float(np.mean(triangles))


def triangle_from_tetrahedra(pattern, n):
    """Same triangle average, from the faces of the two tetrahedra per site."""
    p, values = pattern.astype(int), []
    for sign in (1, -1):
        corners = [p] + [p[index(box(n) + sign * e, n)] for e in np.eye(3, dtype=int)]
        values += [np.mean(x * y * z) for x, y, z in combinations(corners, 3)]
    return float(np.mean(values))


def layer_table(G, seq):
    """Layer autocorrelation c(d) and counts of d = |G.R| (folded) per shell."""
    n = len(seq)
    f = [1 if c == "A" else -1 for c in seq]
    c = [Fraction(sum(f[m] * f[(m + d) % n] for m in range(n)), n)
         for d in range(n // 2 + 1)]
    counts = []
    for s in shells:
        d = np.rint(s @ A @ np.array(G)).astype(int) % n
        counts.append(np.bincount(np.minimum(d, n - d), minlength=n // 2 + 1).tolist())
    return c, counts


def find_stacking(pattern, n):
    """Shortest G for which the pattern is a stacking of pure planes, or None."""
    trial = [G for G in product(range(-8, 9), repeat=3) if len({x % 2 for x in G}) == 1]
    for G in sorted(trial, key=lambda v: (sum(x * x for x in v), v)):
        g = np.rint(A @ np.array(G)).astype(int)
        if math.gcd(*[int(x) for x in g]) != 1:
            continue
        total = np.bincount((box(n) @ g) % n, weights=pattern, minlength=n)
        if np.all(np.abs(total) == n * n):
            seq = "".join("A" if t > 0 else "B" for t in total)
            swap = seq.translate(str.maketrans("AB", "BA"))
            forms = [w[i:] + w[:i] for v in (seq, swap) for w in (v, v[::-1])
                     for i in range(n)]
            return tuple(sorted((abs(x) for x in G), reverse=True)), min(forms)
    return None


def text(values):
    return "(" + ", ".join(str(v) for v in values) + ")"


# ---------- enumeration of cells and occupations ----------
def hermite_labels(n):
    """Translation-class label of every box site, for each sublattice of index n."""
    for a in range(1, n + 1):
        for d in range(1, n + 1):
            if n % (a * d):
                continue
            f = n // (a * d)
            for b, c, e in product(range(d), range(f), range(f)):
                u = box(n).copy()
                q = u[:, 0] // a
                u = u - q[:, None] * np.array([a, b, c])
                q = u[:, 1] // d
                u = u - q[:, None] * np.array([0, d, e])
                yield (u[:, 0] * d + u[:, 1]) * f + u[:, 2] % f


GROUPS = {2: [(2,)], 4: [(4,), (2, 2)], 6: [(6,)], 8: [(8,), (4, 2), (2, 2, 2)]}


def kernel_lattices(n):
    found = set()
    for group in GROUPS[n]:
        for maps in product(*[list(product(range(m), repeat=3)) for m in group]):
            inside = np.ones(n**3, dtype=bool)
            for g, m in zip(maps, group):
                inside &= (box(n) @ np.array(g)) % m == 0
            if inside.sum() == n * n:
                found.add(inside.tobytes())
    return found


rotations = []
for perm in permutations(range(3)):
    for signs in product((1, -1), repeat=3):
        M = np.zeros((3, 3))
        for i in range(3):
            M[i, perm[i]] = signs[i]
        W = A @ M @ np.linalg.inv(A)
        assert np.allclose(W, np.rint(W))
        rotations.append(np.rint(W).astype(int))

all_patterns, structures, summary = {}, [], {}
for n in (2, 4, 6, 8):
    labels = list(hermite_labels(n))
    lattices = {(lab == 0).tobytes() for lab in labels}
    assert len(lattices) == len(labels) and lattices == kernel_lattices(n)
    patterns = set()
    for lab in labels:
        for chosen in combinations(range(n), n // 2):
            colour = -np.ones(n, dtype=np.int8)
            colour[list(chosen)] = 1
            patterns.add(colour[lab].tobytes())
    all_patterns[n] = patterns
    shift_all = np.array([index(box(n) + t, n) for t in box(n)])
    rotate_all = np.array([index(box(n) @ W, n) for W in rotations])
    seen, kept = set(), 0
    for key in sorted(patterns):
        if key in seen:
            continue
        p = np.frombuffer(key, dtype=np.int8)
        translates = {row.tobytes() for row in p[shift_all]}
        orbit = set()
        for t in translates:
            for row in np.frombuffer(t, dtype=np.int8)[rotate_all]:
                orbit.add(row.tobytes())
                orbit.add((-row).tobytes())
        assert orbit <= patterns          # closed under every symmetry
        seen |= orbit
        if len(translates) == n:          # no smaller cell
            pi = correlations(p, n)
            assert np.allclose([float(x) for x in pi], spectral_correlations(p, n),
                               atol=1e-12)
            structures.append((n, pi, p))
            kept += 1
    summary[n] = (len(labels), len(patterns), kept)

# ---------- the four named structures ----------
print("Shell multiplicities Z_1..Z_6:", Z)
named = [("L1_0", (0, 0, 2), "AB"), ("L1_1", (1, 1, 1), "AB"),
         ("phase 40", (4, 2, 0), "AABB"), ("A2B2 (001)", (0, 0, 2), "AABB")]
for name, G, seq in named:
    n = len(seq)
    p = stacked_pattern(G, seq)
    assert p.tobytes() in all_patterns[n]
    pi = correlations(p, n)
    counted, _ = count_by_distance(*explicit_cell(p, n))
    k = np.array(G) / n
    wave = [np.cos(2 * np.pi * (s @ A @ k)).mean() for s in shells]
    c, counts = layer_table(G, seq)
    by_layers = [sum(h * x for h, x in zip(row, c)) / z for row, z in zip(counts, Z)]
    exact = [float(x) for x in pi]
    assert np.allclose(counted, exact) and np.allclose(wave, exact)
    assert by_layers == list(pi)
    print(f"{name}: G = {G} (2pi/a), stacking {seq}, c(d=0..{n//2}) = {text(c)}")
    print("  counts of d in shells 1-4:", counts[:4])
    print(f"  Pi_1..Pi_4 = {text(pi[:4])}; unlike nearest neighbours {(1 - pi[0]) / 2}")

# ---------- selection ----------
def closeness(entry, depth):
    return tuple(abs(x) for x in entry[1][:depth])


def deviation(entry):
    return sum(z * x * x for z, x in zip(Z[:4], entry[1][:4]))


for n in (2, 4, 6, 8):
    group = [s for s in structures if s[0] == n]
    best_n = min(group, key=lambda s: closeness(s, 4))
    cells, pats, kept = summary[n]
    print(f"n = {n}: {cells} cells, {pats} patterns, {kept} distinct structures; "
          f"best Pi_1..4 shell by shell = {text(best_n[1][:4])}")

best_key = min(closeness(s, 4) for s in structures)
ties = sorted([s for s in structures if closeness(s, 4) == best_key],
              key=lambda s: (closeness(s, 6), s[0]))
print("Distinct structures sharing the best |Pi_1..4|:", len(ties))
for s in ties[:5]:
    print(f"  n = {s[0]}, Pi_1..6 = {text(s[1])}, stacking {find_stacking(s[2], s[0])}")
print("Of these, equal to the first through shell 6:",
      sum(closeness(s, 6) == closeness(ties[0], 6) for s in ties))

n, pi, p = ties[0]
stacking = find_stacking(p, n)
if stacking is not None:
    G, seq = stacking
    p = stacked_pattern(G, seq)
    assert correlations(p, n) == pi
    c, counts = layer_table(G, seq)
    assert [sum(h * x for h, x in zip(row, c)) / z for row, z in zip(counts, Z)] == list(pi)
    print(f"Winner: G = {G} (2pi/a), stacking {seq}, c(d=0..{n//2}) = {text(c)}")
    for k in range(4):
        print(f"  shell {k+1}: counts of d = {counts[k]}, Pi = {pi[k]}")
else:
    print("Winner: not a stacking of pure planes")

cell, sites, spins = explicit_cell(p, n)
counted, triangle = count_by_distance(cell, sites, spins)
assert np.allclose(counted, [float(x) for x in pi])
assert abs(triangle - triangle_from_tetrahedra(p, n)) < 1e-12
assert spins.sum() == 0
for i, t in enumerate(cell @ A):
    print(f"  cell vector {i+1} (a): {t.tolist()}")
for r, s in zip(sites @ A, spins):
    print(f"  atom {'A' if s > 0 else 'B'} at (a): {r.tolist()}")
pv = p.astype(int)
class_mean = np.mean([np.mean(pv * pv[index(box(n) + t, n)]) for t in sites[1:]])
assert abs(class_mean + 1 / (n - 1)) < 1e-12
print(f"Winner: mean Pi over the {n-1} nonzero translation classes = {class_mean:.6f}")
print(f"Winner: nearest-neighbour triangle correlation = {triangle:.6f}")

least = min(deviation(s) for s in structures)
rivals = [s for s in structures if deviation(s) == least]
print(f"Winner: D = {deviation(ties[0])}; least D of all structures = {least}")
print(f"Structures with least D: {len(rivals)}; first has n = {rivals[0][0]}, "
      f"Pi_1..4 = {text(rivals[0][1][:4])}")
print("ALL CHECKS PASSED")
```

Output:

```
Shell multiplicities Z_1..Z_6: [12, 6, 24, 12, 24, 8]
L1_0: G = (0, 0, 2) (2pi/a), stacking AB, c(d=0..1) = (1, -1)
  counts of d in shells 1-4: [[4, 8], [6, 0], [8, 16], [12, 0]]
  Pi_1..Pi_4 = (-1/3, 1, -1/3, 1); unlike nearest neighbours 2/3
L1_1: G = (1, 1, 1) (2pi/a), stacking AB, c(d=0..1) = (1, -1)
  counts of d in shells 1-4: [[6, 6], [0, 6], [12, 12], [12, 0]]
  Pi_1..Pi_4 = (0, -1, 0, 1); unlike nearest neighbours 1/2
phase 40: G = (4, 2, 0) (2pi/a), stacking AABB, c(d=0..2) = (1, 0, -1)
  counts of d in shells 1-4: [[0, 8, 4], [4, 0, 2], [8, 16, 0], [4, 0, 8]]
  Pi_1..Pi_4 = (-1/3, 1/3, 1/3, -1/3); unlike nearest neighbours 2/3
A2B2 (001): G = (0, 0, 2) (2pi/a), stacking AABB, c(d=0..2) = (1, 0, -1)
  counts of d in shells 1-4: [[4, 8, 0], [4, 0, 2], [0, 16, 8], [4, 0, 8]]
  Pi_1..Pi_4 = (1/3, 1/3, -1/3, -1/3); unlike nearest neighbours 1/3
n = 2: 7 cells, 14 patterns, 2 distinct structures; best Pi_1..4 shell by shell = (0, -1, 0, 1)
n = 4: 35 cells, 126 patterns, 5 distinct structures; best Pi_1..4 shell by shell = (0, -1/3, 0, -1/3)
n = 6: 91 cells, 1652 patterns, 20 distinct structures; best Pi_1..4 shell by shell = (0, 1/9, -1/3, 1/9)
n = 8: 155 cells, 9702 patterns, 81 distinct structures; best Pi_1..4 shell by shell = (0, 0, 1/24, -1/12)
Distinct structures sharing the best |Pi_1..4|: 1
  n = 8, Pi_1..6 = (0, 0, 1/24, -1/12, 1/12, 0), stacking ((3, 1, 1), 'AAABBABB')
Of these, equal to the first through shell 6: 1
Winner: G = (3, 1, 1) (2pi/a), stacking AAABBABB, c(d=0..4) = (1, 0, -1/2, 0, 0)
  shell 1: counts of d = [2, 6, 4, 0, 0], Pi = 0
  shell 2: counts of d = [0, 4, 0, 2, 0], Pi = 0
  shell 3: counts of d = [4, 4, 6, 8, 2], Pi = 1/24
  shell 4: counts of d = [2, 0, 6, 0, 4], Pi = -1/12
  cell vector 1 (a): [0.0, -0.5, 0.5]
  cell vector 2 (a): [-0.5, 1.0, 0.5]
  cell vector 3 (a): [2.0, 1.0, 1.0]
  atom A at (a): [0.0, 0.0, 0.0]
  atom B at (a): [0.0, -0.5, -0.5]
  atom A at (a): [0.5, 0.0, -0.5]
  atom B at (a): [-0.5, 0.0, -0.5]
  atom A at (a): [0.5, 0.5, 0.0]
  atom B at (a): [1.0, 0.0, 0.0]
  atom A at (a): [-1.0, 0.0, 0.0]
  atom B at (a): [-1.0, -0.5, -0.5]
Winner: mean Pi over the 7 nonzero translation classes = -0.142857
Winner: nearest-neighbour triangle correlation = 0.250000
Winner: D = 1/8; least D of all structures = 1/8
Structures with least D: 1; first has n = 8, Pi_1..4 = (0, 0, 1/24, -1/12)
ALL CHECKS PASSED
```
